**Numerical test of the n-body threshold law**

For $n$ massive particles of total mass $M$ and excess energy $T$, phase space grows as $T^{(3n-5)/2}$, with a fixed coefficient and a first correction $1+cT$. A weight $\prod_a q_a^{2l_a}$ in the Jacobi momenta $q_a$ adds $\sum_a l_a$ powers. The program computes relativistic phase space by recursive quadrature and asserts that it satisfies a Laplace identity built from single-particle integrals. It then asserts the leading coefficient and $c$ for two to five unequal masses, the orbital coefficients for five sets of $l_a$, and the exponents for a cross-product amplitude and for one massless particle. Dirac traces test the threshold cross sections for muon and scalar pairs, and a Coulomb wave function tests the attraction factor. For $\mu^+\mu^-\tau^+\tau^-$ at $T=10$ MeV, the output shows the leading law 1.2% below the relativistic value and the corrected law within 0.01% of it. For a muon pair at $T=1$ MeV, the full tree-level cross section is 1.6% below the threshold estimate, while the Coulomb factor is 1.12.

## Numerical check

```python
"""Threshold law of n-body phase space (natural units, all particles massive).

Result under test, for excess energy T = W - M above the mass sum M:
  Phi_n = (2 pi)^((5-3n)/2) 2^-n sqrt(prod m) M^(-3/2)
          * T^((3n-5)/2) / Gamma(3(n-1)/2) * (1 + c T + ...),
  c = (sum 1/m - 1/M) / (4(n-1)) - 3/(2M).
A weight prod q_a^(2 l_a) in the Jacobi momenta q_a adds sum(l_a) powers of T.
W: total centre-of-mass energy; m: masses; mu_a: reduced mass of q_a.
The law is also applied to tree-level e+ e- -> muon pair and scalar pair.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma, k1

PI = np.pi
nodes, node_weights = np.polynomial.legendre.leggauss(40)
theta = (nodes + 1) * PI / 4
theta_weights = node_weights * PI / 4
SIN2, COS2 = np.sin(theta)**2, np.cos(theta)**2
JACOBIAN = 2 * np.sin(theta) * np.cos(theta) * theta_weights


def momentum(excess, a, b):
    """Rest-frame momentum of masses a, b at energy a + b + excess."""
    w = a + b + excess
    return np.sqrt(excess * (2*(a + b) + excess) * (w**2 - (a - b)**2)) / (2*w)


def phase_space(excess, masses, waves):
    """Exact phase space, weighted by q^(2l) at each two-body splitting."""
    excess = np.asarray(excess, dtype=float)
    power = 2 * waves[-1] + 1
    if len(masses) == 2:
        q = momentum(excess, masses[0], masses[1])
        return q**power / (4 * PI * (sum(masses) + excess))
    sub_excess = excess[..., None] * SIN2
    remaining = excess[..., None] * COS2
    sub_mass = sum(masses[:-1]) + sub_excess
    w = (sum(masses) + excess)[..., None]
    q = momentum(remaining, sub_mass, masses[-1])
    inner = phase_space(sub_excess, masses[:-1], waves[:-1])
    integrand = sub_mass / PI * q**power / (4 * PI * w) * inner
    return excess * np.sum(integrand * JACOBIAN, axis=-1)


def threshold_law(excess, masses, waves):
    """Leading threshold formula with its coefficient."""
    n, total, k = len(masses), sum(masses), 1.5 * (len(masses) - 1)
    extra = sum(waves)
    value = (2*PI)**((5 - 3*n) / 2) / 2**n * np.sqrt(np.prod(masses))
    value *= total**-1.5 * excess**(k - 1 + extra) / gamma(k + extra)
    for a, l in enumerate(waves):
        before = sum(masses[:a + 1])
        mu = before * masses[a + 1] / (before + masses[a + 1])
        value *= (2 * mu)**l * gamma(l + 1.5) / gamma(1.5)
    return value


def slope_c(masses):
    n, total = len(masses), sum(masses)
    return (sum(1/m for m in masses) - 1/total) / (4*(n - 1)) - 1.5/total


def limit_at_zero(function, step):
    """Remove the linear term in the excess energy by extrapolation."""
    return 2 * function(step / 2) - function(step)


# Exact phase space against its definition, through a Laplace transform in
# the total four-momentum, which factorizes into single-particle integrals.
trial = [1.0, 0.6, 1.7, 0.9, 1.3]
b = 1.0
x, wx = np.polynomial.legendre.leggauss(120)
u_max = np.sqrt(50.0)
u = (x + 1) * u_max / 2
t_grid = u**2
w_grid = sum(trial[:3]) + t_grid
left = np.sum(wx * u_max / 2 * 2*u * 2*w_grid
              * phase_space(t_grid, trial[:3], [0, 0])
              * 2*PI*w_grid * k1(b * w_grid) / b)
right = (2*PI)**4
for m in trial[:3]:
    right *= quad(lambda p: 4*PI*p**2 / (2*np.hypot(p, m) * (2*PI)**3)
                  * np.exp(-b*np.hypot(p, m)), 0, 60, epsabs=1e-13,
                  epsrel=1e-10, limit=200)[0]
laplace_error = abs(left / right - 1)
assert laplace_error < 1e-6

# Coefficient and first correction for two to five unequal masses.
step = 1e-3
coefficient_error = correction_error = 0.0
for n in range(2, 6):
    masses, s_waves = trial[:n], [0] * (n - 1)

    def ratio(t):
        return phase_space(t, masses, s_waves) / threshold_law(t, masses, s_waves)

    coefficient_error = max(coefficient_error, abs(limit_at_zero(ratio, step) - 1))
    slope = limit_at_zero(lambda t: (ratio(t) - 1) / t, step)
    correction_error = max(correction_error, abs(slope - slope_c(masses)))
assert coefficient_error < 1e-5
assert correction_error < 1e-4
for n in range(2, 6):
    assert abs(slope_c([1.3]*n) - (n - 5) / (4*n*1.3)) < 1e-12

# Orbital weights, in several distributions over the Jacobi momenta.
orbital_error = 0.0
for waves in ([2], [1, 0], [0, 1], [1, 1], [1, 0, 2]):
    masses = trial[:len(waves) + 1]
    value = limit_at_zero(lambda t: phase_space(t, masses, waves)
                          / threshold_law(t, masses, waves), step)
    orbital_error = max(orbital_error, abs(value - 1))
assert orbital_error < 1e-5


def energy_plane(t, masses, use_cross):
    """Three-body integral over two energies, optional weight |p1 x p2|^2."""
    m1, m2, m3 = masses
    w = sum(masses) + t
    kin_max = t * (w + m2 + m3 - m1) / (2 * w)
    total = 0.0
    for s2, jac in zip(SIN2, JACOBIAN):
        kin = kin_max * s2
        e1 = m1 + kin
        p1 = np.sqrt(kin * (kin + 2*m1))
        m23 = np.sqrt(w*w - 2*w*e1 + m1*m1)
        q = momentum(m23 - m2 - m3, m2, m3)
        centre = (w - e1) * np.hypot(q, m2) / m23
        half = p1 * q / m23
        e2 = centre + half * nodes
        p2sq = e2**2 - m2**2
        p3sq = (w - e1 - e2)**2 - m3**2
        dot = (p3sq - p1**2 - p2sq) / 2
        weight = p1**2 * p2sq - dot**2 if use_cross else np.ones_like(e2)
        total += kin_max * jac * half * np.sum(node_weights * weight)
    return total / (4 * (2*PI)**3)


# The cross product has total orbital momentum one but adds two powers.
three = trial[:3]
plain = limit_at_zero(lambda t: energy_plane(t, three, False)
                      / threshold_law(t, three, [0, 0]), step)
cross = limit_at_zero(lambda t: energy_plane(t, three, True)
                      / (2/3 * threshold_law(t, three, [1, 1])), step)
cross_exponent = np.log2(energy_plane(2*step, three, True)
                         / energy_plane(step, three, True))
assert abs(plain - 1) < 1e-4 and abs(cross - 1) < 1e-4
assert abs(cross_exponent - 4) < 0.01

# One massless particle breaks the massive-particle exponent.
massless = [1.0, 1.0, 0.0]
massless_exponent = np.log2(phase_space(2*step, massless, [0, 0])
                            / phase_space(step, massless, [0, 0]))
assert abs(massless_exponent - 2.5) < 0.01

# Tree-level QED cross sections from Dirac traces, energies in MeV.
alpha = const.fine_structure
mev = const.e * 1e6
m_e = const.m_e * const.c**2 / mev
m_mu = const.physical_constants['muon mass'][0] * const.c**2 / mev
m_tau = const.physical_constants['tau mass'][0] * const.c**2 / mev
hbar_c = const.hbar * const.c / mev * 1e15
to_nb = hbar_c**2 * 1e7
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]).astype(complex)]
dirac = [np.kron(np.diag([1, -1]), np.eye(2)).astype(complex)]
dirac += [np.kron(np.array([[0, 1], [-1, 0]]), s) for s in pauli]
metric = np.diag([1.0, -1.0, -1.0, -1.0])
unit = np.eye(4)


def slash(p):
    return sum(metric[i, i] * p[i] * dirac[i] for i in range(4))


def pair_cross_section(t, m, scalar):
    """Spin-averaged tree cross section via one photon, in MeV^-2."""
    w = 2*m + t
    k, q = np.sqrt(w*w/4 - m_e**2), momentum(t, m, m)
    k_minus, k_plus = np.array([w/2, 0, 0, k]), np.array([w/2, 0, 0, -k])
    average = 0.0
    for cosine, weight in zip(*np.polynomial.legendre.leggauss(4)):
        direction = np.array([np.sqrt(1 - cosine**2), 0, cosine])
        p_minus = np.concatenate(([w/2], q * direction))
        p_plus = np.concatenate(([w/2], -q * direction))
        lepton = np.array([[np.trace((slash(k_plus) - m_e*unit) @ gi
                           @ (slash(k_minus) + m_e*unit) @ gj)
                           for gj in dirac] for gi in dirac])
        if scalar:
            final = np.outer(p_minus - p_plus, p_minus - p_plus)
        else:
            final = np.array([[np.trace((slash(p_minus) + m*unit) @ gi
                              @ (slash(p_plus) - m*unit) @ gj)
                              for gj in dirac] for gi in dirac])
        contracted = np.sum(lepton * (metric @ final @ metric)).real
        average += weight / 2 * contracted / 4 * (4*PI*alpha)**2 / w**4
    return average * q / (4*PI*w) / (4*k*w)


def pair_threshold(t, m, scalar):
    if scalar:
        return PI * alpha**2 / (12*m*m) * (t/m)**1.5
    return PI * alpha**2 / (2*m*m) * (t/m)**0.5


# Tolerance covers the electron mass, neglected in the threshold formulas.
qed_error = 0.0
for scalar in (False, True):
    value = limit_at_zero(lambda t: pair_cross_section(t, m_mu, scalar)
                          / pair_threshold(t, m_mu, scalar), 1e-3 * m_mu)
    qed_error = max(qed_error, abs(value - 1))
assert qed_error < 1e-4

# Coulomb factor against the regular Coulomb wave function near the origin.
t_pair = 1.0
speed = momentum(t_pair, m_mu, m_mu) / (m_mu + t_pair/2)
x_coulomb = PI * alpha / speed
coulomb_factor = x_coulomb / (1 - np.exp(-x_coulomb))
rho = mp.mpf('1e-6')
wave_factor = float((mp.coulombf(0, -alpha/(2*speed), rho) / rho)**2)
assert abs(wave_factor / coulomb_factor - 1) < 1e-5

# Worked example: a muon pair together with a tau pair.
four = [m_mu, m_mu, m_tau, m_tau]
s4 = [0, 0, 0]
c4 = slope_c(four)
print(f"Laplace identity, relative error: {laplace_error:.1e}")
print(f"Threshold coefficient, n=2..5, largest error: {coefficient_error:.1e}")
print(f"Correction c, n=2..5, largest error (trial units): {correction_error:.1e}")
print(f"Orbital coefficients, largest error: {orbital_error:.1e}")
print(f"Exponent with weight |p1 x p2|^2, n=3: {cross_exponent:.4f}")
print(f"Exponent for two massive and one massless: {massless_exponent:.4f}")
print(f"QED threshold coefficients, largest error: {qed_error:.1e}")
print(f"Muon mass: {m_mu:.4f} MeV")
print(f"Tau mass: {m_tau:.2f} MeV")
print(f"Mass sum of mu+ mu- tau+ tau-: {sum(four):.2f} MeV")
print(f"Correction c for this state: {c4:.4e} MeV^-1")
exact_values = []
for t in (10.0, 20.0):
    exact = float(phase_space(t, four, s4))
    lead = threshold_law(t, four, s4)
    corrected = lead * (1 + c4*t)
    exact_values.append(exact)
    print(f"T = {t:.0f} MeV: exact phase space {exact:.5e} MeV^4")
    print(f"T = {t:.0f} MeV: leading estimate {lead:.5e} MeV^4")
    print(f"T = {t:.0f} MeV: corrected estimate {corrected:.5e} MeV^4")
    print(f"T = {t:.0f} MeV: exact/leading {exact/lead:.5f}")
    print(f"T = {t:.0f} MeV: exact/corrected {exact/corrected:.6f}")
    assert abs(exact/corrected - 1) < abs(exact/lead - 1)
growth = exact_values[1] / exact_values[0]
print(f"Growth from 10 to 20 MeV, exact: {growth:.3f}")
print(f"Growth from 10 to 20 MeV, leading law: {2**3.5:.3f}")
print(f"Effective exponent from 10 to 20 MeV: {np.log2(growth):.4f}")
mean_exact = float(phase_space(10.0, four, [1, 0, 0])) / exact_values[0] / m_mu**2
mean_lead = (threshold_law(10.0, four, [1, 0, 0])
             / threshold_law(10.0, four, s4) / m_mu**2)
print(f"Mean q^2/m_mu^2 of muon pair at 10 MeV, exact: {mean_exact:.5f}")
print(f"Mean q^2/m_mu^2 of muon pair at 10 MeV, leading: {mean_lead:.5f}")

print(f"Fine-structure constant: {alpha:.8f}")
print(f"Conversion: 1 MeV^-2 = {to_nb:.5e} nb")
print(f"Pair example, excess energy: {t_pair:.1f} MeV")
print(f"Speed of each particle over c: {speed:.5f}")
for scalar, name in ((False, "Muon pair"), (True, "Scalar pair")):
    full = pair_cross_section(t_pair, m_mu, scalar)
    estimate = pair_threshold(t_pair, m_mu, scalar)
    print(f"{name}, threshold estimate: {estimate:.5e} MeV^-2")
    print(f"{name}, threshold estimate: {estimate*to_nb:.4f} nb")
    print(f"{name}, full tree level: {full*to_nb:.4f} nb")
    print(f"{name}, full/estimate: {full/estimate:.5f}")
print(f"Coulomb parameter X at 1 MeV: {x_coulomb:.4f}")
print(f"Coulomb factor for muon pair at 1 MeV: {coulomb_factor:.4f}")
print(f"Excess energy scale (pi alpha)^2 m_mu: {(PI*alpha)**2*m_mu:.5f} MeV")
print("all assertions hold")
```

Printed output:

```
Laplace identity, relative error: 1.0e-14
Threshold coefficient, n=2..5, largest error: 1.1e-07
Correction c, n=2..5, largest error (trial units): 5.4e-08
Orbital coefficients, largest error: 3.3e-08
Exponent with weight |p1 x p2|^2, n=3: 4.0005
Exponent for two massive and one massless: 2.4992
QED threshold coefficients, largest error: 2.2e-05
Muon mass: 105.6584 MeV
Tau mass: 1776.86 MeV
Mass sum of mu+ mu- tau+ tau-: 3765.04 MeV
Correction c for this state: 1.2507e-03 MeV^-1
T = 10 MeV: exact phase space 2.24841e-02 MeV^4
T = 10 MeV: leading estimate 2.22080e-02 MeV^4
T = 10 MeV: corrected estimate 2.24858e-02 MeV^4
T = 10 MeV: exact/leading 1.01243
T = 10 MeV: exact/corrected 0.999925
T = 20 MeV: exact phase space 2.57464e-01 MeV^4
T = 20 MeV: leading estimate 2.51255e-01 MeV^4
T = 20 MeV: corrected estimate 2.57540e-01 MeV^4
T = 20 MeV: exact/leading 1.02471
T = 20 MeV: exact/corrected 0.999707
Growth from 10 to 20 MeV, exact: 11.451
Growth from 10 to 20 MeV, leading law: 11.314
Effective exponent from 10 to 20 MeV: 3.5174
Mean q^2/m_mu^2 of muon pair at 10 MeV, exact: 0.03200
Mean q^2/m_mu^2 of muon pair at 10 MeV, leading: 0.03155
Fine-structure constant: 0.00729735
Conversion: 1 MeV^-2 = 3.89379e+11 nb
Pair example, excess energy: 1.0 MeV
Speed of each particle over c: 0.09694
Muon pair, threshold estimate: 7.28938e-10 MeV^-2
Muon pair, threshold estimate: 283.8335 nb
Muon pair, full tree level: 279.3015 nb
Muon pair, full/estimate: 0.98403
Scalar pair, threshold estimate: 1.14984e-12 MeV^-2
Scalar pair, threshold estimate: 0.4477 nb
Scalar pair, full tree level: 0.4388 nb
Scalar pair, full/estimate: 0.98016
Coulomb parameter X at 1 MeV: 0.2365
Coulomb factor for muon pair at 1 MeV: 1.1229
Excess energy scale (pi alpha)^2 m_mu: 0.05553 MeV
all assertions hold
```
